# When a local exchange potential reproduces the Hartree–Fock energy: a program that tests the result

```python
# Exchange-only OEP versus Hartree-Fock (HF) in a finite orbital basis.
# i occupied, a virtual, F Fock operator, Kx exchange operator, v local potential,
# Null = {c : sum c_ia phi_i phi_a = 0}, columns of Nn span Null, g = Nn^T Kx_ov.
# Tested: dE/dv(r) = -2 sum z_ia phi_i phi_a, z = F_ia/(e_a-e_i); HF occupied space is
# invariant under a local Hamiltonian iff g = 0 (independence sufficient, not necessary);
# weak coupling E_OEP-E_HF = g^T (Nn^T D Nn)^-1 g, D = e_a-e_i; a gap-opening local w gives
# E-E_HF ~ 1/s^2; a complete basis makes products dependent for N>=2 but not for N=1.
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.scf import hf as pyscf_hf
pyscf_hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)
EV = physical_constants['Hartree energy in eV'][0]

def match(B, target, ov, eta):
    """Match ov rows of B x = target (least squares), then fit other rows with ridge eta."""
    x0 = np.linalg.lstsq(B[ov], target[ov], rcond=1e-7)[0]
    Z = null_space(B[ov], rcond=1e-7)
    A = np.vstack([B[~ov] @ Z, np.sqrt(eta) * np.eye(Z.shape[1])])
    b = np.concatenate([target[~ov] - B[~ov] @ x0, np.zeros(Z.shape[1])])
    return x0 + Z @ np.linalg.lstsq(A, b, rcond=1e-12)[0]

# ---------- acetylene ----------
rcc, rch = 1.20, 1.06
mol = gto.M(atom=[('H', (0, 0, -rcc/2 - rch)), ('C', (0, 0, -rcc/2)), ('C', (0, 0, rcc/2)),
                  ('H', (0, 0, rcc/2 + rch))], basis='sto-3g', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8
ehf = mf.kernel(); assert mf.converged
C = mf.mo_coeff; nb = C.shape[1]; no = mol.nelectron // 2
eri = np.einsum('mnls,mp,nq,lr,st->pqrt', mol.intor('int2e'), C, C, C, C, optimize=True)
J, K = mf.get_jk(mol, mf.make_rdm1())
hJ = C.T @ (mf.get_hcore() + J) @ C; Kx = -0.5 * C.T @ K @ C
p, q = np.triu_indices(nb); ov = (p < no) & (q >= no)
G = eri[p, q][:, p, q]
lam_ov, U_ov = eigh(G[np.ix_(ov, ov)])
rank = int(np.sum(lam_ov > 1e-10)); cnull = U_ov[:, 0]
grid = dft.gen_grid.Grids(mol); grid.level = 4; grid.build()
mo = mol.eval_gto('GTOval', grid.coords) @ C
null_field = np.abs((mo[:, p[ov]] * mo[:, q[ov]]) @ cnull).max()
pz_free = np.array([('px' in s) or ('py' in s) for s in mol.ao_labels()])
is_pi = (C[pz_free] ** 2).sum(0) > 1e-3
pi_weight = np.sum(cnull[is_pi[p[ov]] & is_pi[q[ov]]] ** 2)
g_mol = cnull @ Kx[p, q][ov]
assert rank == ov.sum() - 1 and abs(lam_ov[0]) < 1e-12
assert null_field < 1e-7 and abs(pi_weight - 1) < 1e-8 and abs(g_mol) < 1e-7
lam, Uall = eigh(G); keep = lam > 1e-11
x = match(Uall[:, keep] * np.sqrt(lam[keep]), Kx[p, q], ov, 1e-4)
coef = Uall[:, keep] @ (x / np.sqrt(lam[keep]))
charge = np.zeros((nb, nb)); charge[p, q] = coef / 2; charge = charge + charge.T
Vx = np.einsum('pqrs,rs->pq', eri, charge)
def mol_energy(H):
    e, u = eigh(H); occ = C @ u[:, :no]
    return mf.energy_tot(dm=2 * occ @ occ.T), e
e_loc, eks = mol_energy(hJ + Vx)
Hm = hJ + Vx
gap_mol = eigh(Hm[no:, no:])[0][0] - eigh(Hm[:no, :no])[0][-1]
charge_ao = C @ charge @ C.T
vgrid = np.concatenate([np.einsum('gij,ij->g', mol.intor('int1e_grids', grids=grid.coords[s:s+8000]),
                        charge_ao) for s in range(0, len(grid.weights), 8000)])
Vq = mo.T @ (mo * (grid.weights * vgrid)[:, None])
scale = (np.abs(mo).T @ (np.abs(mo) * np.abs(grid.weights * vgrid)[:, None])).max()
qerr = np.abs(Vq - Vx).max()
e_quad = mol_energy(hJ + Vq)[0]
e_fa = mol_energy(hJ - C.T @ J @ C / mol.nelectron)[0]
assert gap_mol > 0 and abs(e_loc - ehf) < 1e-9
assert qerr < 1e-4 * max(1.0, scale)      # Becke-Lebedev quadrature accuracy
assert abs(e_quad - ehf) < 1e-4 and e_fa - ehf > 1e-4
print(f"C2H2 RHF/STO-3G: R_CC {rcc} A, R_CH {rch} A, basis {nb}, occupied {no}")
print(f"ov products {ov.sum()}, rank {rank}")
print(f"Gram eigenvalues: null {lam_ov[0]:.1e}, next {lam_ov[1]:.3e}, max {lam_ov[-1]:.4f} Eh")
print(f"null vector: pi-pi weight {pi_weight:.10f}, max field {null_field:.1e} bohr^-3")
print(f"g = c.Kx {g_mol:.1e} Eh; max|Kx_ov| {np.abs(Kx[:no, no:]).max():.4f} Eh")
print(f"E_HF {ehf:.8f} Eh; E(local v) - E_HF {e_loc - ehf:.1e} Eh")
print(f"HF HOMO {mf.mo_energy[no-1]:.5f}, LUMO {mf.mo_energy[no]:.5f} Eh")
print(f"local HOMO {eks[no-1]:.5f}, LUMO {eks[no]:.5f}, gap {gap_mol:.5f} Eh = {gap_mol*EV:.3f} eV")
print(f"grid points {len(vgrid)}; v_x range {vgrid.min():.2f} to {vgrid.max():.2f} Eh")
print(f"quadrature matrix error {qerr:.1e} Eh; E(quadrature) - E_HF {e_quad - ehf:.1e} Eh")
print(f"Fermi-Amaldi E - E_HF {e_fa - ehf:.6f} Eh = {(e_fa - ehf)*EV:.4f} eV")

# ---------- lattice model, spinless fermions, energies in hopping t ----------
site = np.array([0, .3, -.2, .1, -.4, .2, 0, -.1, .4, -.3]); L = len(site); N = 3; U0 = 2.0
T = -np.eye(L, k=1) - np.eye(L, k=-1); h = T + np.diag(site); hvec = eigh(h)[1]
dist = np.abs(np.subtract.outer(np.arange(L), np.arange(L)))
def inter(U): return np.where(dist > 0, U / np.maximum(dist, 1), 0.0)
def fock(P, W): return h + np.diag(W @ np.diag(P)) - W * P
def energy(P, W):
    n = np.diag(P); return np.sum(h * P) + 0.5 * n @ W @ n - 0.5 * np.sum(W * P * P)
def solve(H, Bm):
    e, c = eigh(Bm.T @ H @ Bm); return e, Bm @ c
def proj(o, n): return o[:, :n] @ o[:, :n].T
def prods(o, n): return np.einsum('ji,ja->iaj', o[:, :n], o[:, n:]).reshape(-1, len(o))
def hartree_fock(Bm, W):
    sols = []
    for s in range(6):
        o = Bm if s == 0 else Bm @ np.linalg.qr(rng.normal(size=(Bm.shape[1],) * 2))[0]
        D = proj(o, N)
        for it in range(4000):
            P = proj(solve(fock(D, W), Bm)[1], N)
            if np.abs(P - D).max() < 1e-12:
                sols.append((energy(P, W), P)); break
            D = D + 0.3 * (P - D)
    E, P = min(sols, key=lambda s: s[0])
    for Es, Ps in sols:
        assert Es - E > 1e-9 or np.abs(Ps - P).max() < 1e-6   # unique minimiser
    e, o = solve(fock(P, W), Bm)
    return E, P, e, o
def oep_fun(v, Bm, W):
    e, o = solve(h + np.diag(v), Bm); P = proj(o, N)
    z = ((o.T @ fock(P, W) @ o)[:N, N:] / (e[None, N:] - e[:N, None])).ravel()
    return energy(P, W), -2 * z @ prods(o, N), z
def oep(v, Bm, W):
    v = minimize(lambda y: oep_fun(y, Bm, W)[:2], v, jac=True, method='BFGS',
                 options={'gtol': 1e-10, 'maxiter': 2000}).x
    for it in range(4):
        E, gr, _ = oep_fun(v, Bm, W)
        Hs = np.array([(oep_fun(v + 1e-4*d, Bm, W)[1] - oep_fun(v - 1e-4*d, Bm, W)[1]) / 2e-4
                       for d in np.eye(L)])
        vn = v - np.linalg.lstsq(Hs, gr, rcond=1e-7)[0]
        En, gn, _ = oep_fun(vn, Bm, W)
        if En < E + 1e-13 and np.linalg.norm(gn) < np.linalg.norm(gr): v = vn
    return oep_fun(v, Bm, W)[0], v

print(f"lattice: L {L}, N {N}, t 1, U {U0} t, site energies (t) {site.tolist()}")
print("M  products rank sigma_min |g|(t) gap(t) E_HF(t) E_OEP-E_HF(t)")
W = inter(U0)
for M in range(4, L + 1):
    Bm = hvec[:, :M]; E0, P, e, o = hartree_fock(Bm, W)
    vH = W @ np.diag(P); Kmo = o.T @ (-W * P) @ o; pr = prods(o, N)
    sv = np.linalg.svd(pr, compute_uv=False); rk = int(np.sum(sv > 1e-10))
    assert rk == min(N * (M - N), L - 1)
    gn = np.linalg.norm(null_space(pr.T, rcond=1e-10).T @ Kmo[:N, N:].ravel())
    a, b = np.triu_indices(M); msk = (a < N) & (b >= N); Bf = (o[:, a] * o[:, b]).T
    vc = vH + match(Bf, Kmo[a, b], msk, 0.0)
    Hc = o.T @ (h + np.diag(vc)) @ o
    gap = eigh(Hc[N:, N:])[0][0] - eigh(Hc[:N, :N])[0][-1]
    vfa = vH * (1 - 1 / N)
    Efa, vopt = oep(vfa, Bm, W); dE = min(Efa, oep(vc, Bm, W)[0]) - E0
    if rk == len(pr):
        oc = solve(h + np.diag(vc), Bm)[1]
        pick = np.argsort(-np.diag(oc.T @ P @ oc))[:N]
        assert np.abs(oc[:, pick] @ oc[:, pick].T - P).max() < 1e-7
        if gap > 0: assert abs(oep_fun(vc, Bm, W)[0] - E0) < 1e-10
    else:
        assert gn > 1e-6 and dE > 1e-10
    print(f"{M:2d} {len(pr):3d} {rk:3d} {sv[rk-1]:.2e} {gn:.3e} {gap:7.4f} {E0:.8f} {dE:.3e}")
    if M == 4:
        assert gap > 0 and abs(Efa - E0) < 1e-9
        dE4 = Efa - E0
        tw = np.where(a == b, np.where(a < N, -1.0, 1.0), 0.0)
        w = match(Bf, tw, msk, 0.0); assert np.abs(Bf @ w - tw).max() < 1e-7
        ds = [oep_fun(vH + s * w, Bm, W)[0] - E0 for s in (0, 100, 200)]
        assert abs(ds[1] / ds[2] - 4) < 0.2
    if M in (6, L):
        fd = np.array([(oep_fun(vfa + 1e-5*d, Bm, W)[0] - oep_fun(vfa - 1e-5*d, Bm, W)[0]) / 2e-5
                       for d in np.eye(L)])
        gerr = np.abs(fd - oep_fun(vfa, Bm, W)[1]).max(); assert gerr < 1e-8
_, gr, z = oep_fun(vopt, hvec, W)
spread = max(abs(oep(vfa + 0.3 * rng.normal(size=L), hvec, W)[0] - Efa) for _ in range(5))
assert np.abs(gr).max() < 1e-7 and np.linalg.norm(z) > 1e-4 and dE > 1e-6 and spread < 1e-9
print(f"M=4 minimiser from Fermi-Amaldi start: E - E_HF {dE4:.1e} t")
print(f"M=4 v_H + s w: E - E_HF {ds[0]:.3e}, {ds[1]:.3e}, {ds[2]:.3e} t at s=0,100,200 t")
print(f"ratio s=100 / s=200: {ds[1]/ds[2]:.4f}")
print(f"M={L} gradient vs finite difference: {gerr:.1e}")
print(f"M={L} OEP: |z| {np.linalg.norm(z):.4e}, max|dE/dv| {np.abs(gr).max():.1e}, restart spread {spread:.1e} t")
print("M=10 OEP Hxc potential minus mean (t):", np.round(vopt - vopt.mean(), 3).tolist())
ratios = []
for U in (0.04, 0.02):
    Wk = inter(U); E0, P, e, o = hartree_fock(hvec, Wk)
    Nn = null_space(prods(o, N).T, rcond=1e-10)
    g = Nn.T @ (o.T @ (-Wk * P) @ o)[:N, N:].ravel()
    D = (e[None, N:] - e[:N, None]).ravel()
    pred = g @ np.linalg.solve(Nn.T @ (D[:, None] * Nn), g)
    act = oep(Wk @ np.diag(P) * (1 - 1 / N), hvec, Wk)[0] - E0
    ratios.append(act / pred)
    print(f"U {U} t: minimised {act:.5e} t, formula {pred:.5e} t, ratio {act/pred:.5f}")
extrap = 2 * ratios[1] - ratios[0]
assert abs(ratios[1] - 1) < 0.05 and abs(extrap - 1) < 5e-3
print(f"ratio extrapolated to U=0: {extrap:.5f}")
for n in (1, 2):
    pr = prods(hvec, n); rk = int(np.sum(np.linalg.svd(pr, compute_uv=False) > 1e-10))
    assert rk == L - 1 and (rk == len(pr)) == (n == 1)
    print(f"complete lattice basis N={n}: products {len(pr)}, rank {rk}")

# ---------- explicit null vectors, anharmonic oscillator, sinc grid, atomic units ----------
dx = 0.1; xs = np.arange(-80, 81) * dx; dd = np.subtract.outer(np.arange(161), np.arange(161))
Tk = np.where(dd == 0, np.pi**2 / 6, (-1.0)**np.abs(dd) / np.maximum(dd**2, 1)) / dx**2
ev, phi = eigh(Tk + np.diag(xs**2 / 2 + xs**4 / 10 + xs / 5))
trial = np.array([f(k * xs) for k in (1, 2, 3) for f in (np.cos, np.sin)]).T
cond = np.array([phi[:, 0]**2, phi[:, 0] * phi[:, 1], phi[:, 1]**2]) @ trial
gam = trial @ null_space(cond)
f1 = phi[:, [1]] * gam; f2 = -phi[:, [0]] * gam
nrm = np.sqrt((f1**2).sum(0) + (f2**2).sum(0)); f1 = f1 / nrm; f2 = f2 / nrm
print(f"oscillator x^2/2+x^4/10+x/5, dx {dx} bohr, {len(xs)} points, e1 {ev[0]:.5f}, e2 {ev[1]:.5f} Eh")
last = np.inf
for M in (6, 10, 20, 40):
    V = phi[:, 2:M]; c1 = V.T @ f1; c2 = V.T @ f2
    res = np.abs(phi[:, [0]] * (V @ c1) + phi[:, [1]] * (V @ c2)).sum(0)
    bound = np.linalg.norm(f1 - V @ c1, axis=0) + np.linalg.norm(f2 - V @ c2, axis=0)
    cn = np.sqrt((c1**2).sum(0) + (c2**2).sum(0))
    assert np.all(res <= bound + 1e-13) and bound.max() < last
    last = bound.max()
    print(f"M {M}: min|c| {cn.min():.8f}, max L1 residual {res.max():.2e}, max bound {bound.max():.2e}")
nvec = np.linalg.matrix_rank(np.vstack([c1, c2]), tol=1e-6)
assert res.max() < 1e-6 and abs(cn.min() - 1) < 1e-9 and nvec == 3
print(f"trial functions {trial.shape[1]}, conditions {len(cond)}, independent null vectors {nvec}")
print("checks complete")
```

It prints:

```
C2H2 RHF/STO-3G: R_CC 1.2 A, R_CH 1.06 A, basis 12, occupied 7
ov products 35, rank 34
Gram eigenvalues: null 1.4e-17, next 2.839e-06, max 0.4236 Eh
null vector: pi-pi weight 1.0000000000, max field 5.3e-14 bohr^-3
g = c.Kx 1.0e-14 Eh; max|Kx_ov| 0.3162 Eh
E_HF -75.85338949 Eh; E(local v) - E_HF -4.3e-14 Eh
HF HOMO -0.35002, LUMO 0.39653 Eh
local HOMO -0.42239, LUMO 0.23710, gap 0.65949 Eh = 17.946 eV
grid points 88632; v_x range -12.76 to 23.02 Eh
quadrature matrix error 5.9e-07 Eh; E(quadrature) - E_HF 2.8e-14 Eh
Fermi-Amaldi E - E_HF 0.031489 Eh = 0.8569 eV
lattice: L 10, N 3, t 1, U 2.0 t, site energies (t) [0.0, 0.3, -0.2, 0.1, -0.4, 0.2, 0.0, -0.1, 0.4, -0.3]
M  products rank sigma_min |g|(t) gap(t) E_HF(t) E_OEP-E_HF(t)
 4   3   3 2.10e-01 0.000e+00  1.4974 -3.03224926 0.000e+00
 5   6   6 8.72e-02 0.000e+00  0.7742 -3.09274932 1.332e-15
 6   9   9 4.94e-03 0.000e+00  0.0344 -3.09694142 0.000e+00
 7  12   9 2.55e-02 6.793e-02  0.5514 -3.09928941 3.412e-03
 8  15   9 1.38e-01 9.447e-02  0.5349 -3.09934119 7.973e-03
 9  18   9 1.47e-01 1.093e-01  0.5241 -3.09937668 8.943e-03
10  21   9 1.49e-01 1.096e-01  0.5237 -3.09940644 9.013e-03
M=4 minimiser from Fermi-Amaldi start: E - E_HF 4.4e-16 t
M=4 v_H + s w: E - E_HF 3.335e-04, 7.366e-09, 1.850e-09 t at s=0,100,200 t
ratio s=100 / s=200: 3.9812
M=10 gradient vs finite difference: 9.8e-11
M=10 OEP: |z| 9.1137e-02, max|dE/dv| 3.8e-16, restart spread 8.9e-16 t
M=10 OEP Hxc potential minus mean (t): [-0.451, -0.261, 0.177, 0.483, 0.058, 0.048, 0.406, 0.171, -0.227, -0.405]
U 0.04 t: minimised 3.66422e-06 t, formula 3.57121e-06 t, ratio 1.02604
U 0.02 t: minimised 9.14893e-07 t, formula 9.03171e-07 t, ratio 1.01298
ratio extrapolated to U=0: 0.99991
complete lattice basis N=1: products 9, rank 9
complete lattice basis N=2: products 16, rank 9
oscillator x^2/2+x^4/10+x/5, dx 0.1 bohr, 161 points, e1 0.54554, e2 1.76184 Eh
M 6: min|c| 0.82906406, max L1 residual 3.88e-01, max bound 7.72e-01
M 10: min|c| 0.99888367, max L1 residual 2.49e-02, max bound 4.98e-02
M 20: min|c| 1.00000000, max L1 residual 8.65e-07, max bound 2.32e-06
M 40: min|c| 1.00000000, max L1 residual 1.77e-15, max bound 5.21e-15
trial functions 6, conditions 3, independent null vectors 3
checks complete
```
